# Franz-Keldysh oscillation positions and the field at a semiconductor contact, part 2

The aim is to find the magnitude \(F\) of a uniform electric field in a semiconductor from oscillations in its modulated reflectance above the gap \(E_g\). Light of photon energy \(E\) creates an electron and a hole at zero separation. Their relative motion has reduced mass \(\mu\) and potential energy \(eFz\), where \(e>0\) is the elementary charge and \(z\) the separation along the field. The wave reflected by this rising potential returns to zero separation and interferes with the newly created wave. The model assumes isotropic parabolic bands and no Coulomb attraction. Its energy scale is

\[
\hbar\theta=\left(\frac{e^2\hbar^2F^2}{2\mu}\right)^{1/3}, \tag{1}
\]

and \(x=(E-E_g)/\hbar\theta\). For modulation between \(F\) and zero field, the change \(\Delta\epsilon\) in the dielectric function is \(1/E^2\) times a combination of Airy functions of \(x\), less its zero-field form. It oscillates with phase \(4x^{3/2}/3\) at large \(x\). The reflectance signal is proportional to \(\mathrm{Re}(e^{-i\psi}\Delta\epsilon)\), with \(\psi\) an optical phase. Its maxima and minima, counted together by \(n\), have the leading positions

\[
\frac43x_n^{3/2}=\pi\left(n-\frac12\right)+\psi. \tag{23}
\]

For \(\psi=0\) and \(n=2\), this gives \(x_n=2.320\); the exact Airy value is 2.338. If \(S\) is the slope of \((E_n-E_g)^{3/2}\) against \(n\), then

\[
F=\frac{4\sqrt{2\mu}}{3\pi e\hbar}\,S. \tag{25}
\]

With energies in eV, lengths in nm, \(m=\mu/m_0\) (\(m_0\) is the free-electron mass) and \(\kappa=\hbar^2/2m_0\), the field in V/nm is

\[
F=\frac{4S}{3\pi}\sqrt{\frac{m}{\kappa}}, \tag{26}
\]

where 1 V/nm equals 10 MV/cm. Lifetime broadening replaces \(E\) by \(E+i\Gamma\) and, for \(\Gamma\ll E-E_g\), multiplies the oscillation by

\[
\exp\!\left[-\frac{2\Gamma\sqrt{E-E_g}}{(\hbar\theta)^{3/2}}\right]. \tag{29}
\]

The numerical output at the end also lists earlier checks of the Airy formulas.

### A worked contact field

Consider a metal on an undoped GaAs layer 80 nm thick, followed by an n\(^+\) GaAs layer. The undoped layer makes the field nearly uniform, except within a few nanometres of the n\(^+\) layer, from which electrons spill over. Rough parameters at 300 K are \(E_g=1.42\) eV, electron mass 0.067 \(m_0\), heavy-hole mass 0.35 \(m_0\) (for a field along [001]; it is much larger along [111]) and broadening \(\Gamma=0.010\) eV. Their reduced mass is

\[
m=\left(\frac1{0.067}+\frac1{0.35}\right)^{-1}=0.0562. \tag{30}
\]

The input field is 0.09 MV/cm, or 0.009 V/nm, and \(\hbar\theta=0.0380\) eV. These numbers also give \(\kappa=(\hbar\theta)^3m/F^2=0.0381\) eV nm\(^2\). A spectrum was generated with \(\psi=0\) from the broadened Airy response, including the factor \(1/E^2\). It is synthetic data with a known answer.

Seven consecutive extrema were located, with indices \(n=2\) to \(n=8\). The first of these lies at 1.5097 eV and the last at 1.6781 eV. Their 3/2 powers are

\[
\begin{aligned}
(1.5097-1.42)^{3/2}&=0.0269,\\
(1.6781-1.42)^{3/2}&=0.1311
\end{aligned} \tag{31}
\]

in eV\(^{3/2}\). These endpoints give a slope near \((0.1311-0.0269)/6=0.0174\). A straight-line fit through all seven gives \(S=0.01739\) eV\(^{3/2}\), and hence

\[
F=\frac{4(0.01739)}{3\pi}\sqrt{\frac{0.0562}{0.0381}}
=0.00896\ \text{V/nm}. \tag{32}
\]

The recovered field is 0.0896 MV/cm, or \(8.96\times10^6\) V/m, 0.4% below the input. The synthetic extrema lie above the leading positions by 1.5 meV at \(n=2\) and 0.3 meV at \(n=8\). This decreasing displacement lowers the slope. At \(n=2\), the Airy correction accounts for \((2.338-2.320)\hbar\theta=0.7\) meV; broadening adds about 1.0 meV, and the falling \(1/E^2\) factor takes back about 0.2 meV. With \(\psi=0.7\) rad, the field error remains 0.4%, which tests the insensitivity to a constant phase in this case.

The potential drop in the undoped layer is \(0.00896\times80=0.717\) V. The n\(^+\) layer adds a depletion drop. For donor density \(N_D\) and permittivity \(\epsilon_s\), its width is \(\epsilon_sF/eN_D\) and its mean field \(F/2\), so the drop is \(\epsilon_sF^2/(2eN_D)\). With relative permittivity 12.9 and \(N_D=10^{18}\) cm\(^{-3}\), this is 0.029 V. That is close to \(k_BT/e=0.026\) V, so the depletion formula, which neglects free electrons in the bent region, is too low here. The force balance on the n\(^+\) layer is \(eN_DV=\epsilon_sF^2/2+p\), where \(V\) is the drop and \(p\) the electron pressure deep in the layer. Since \(p\) is at least \(N_Dk_BT\), the drop is at least 0.055 V. The Schottky barrier height also requires the Fermi-level position relative to the conduction-band edge in the n\(^+\) layer, and any applied or light-induced voltage. The field alone does not determine it.

### Errors that change the slope

The errors below are relative to the input field. The ideal-spectrum fit already contributes \(-0.4\%\). Unless stated otherwise, one effect is changed at a time and the other settings are held fixed.

**Gap and mass.** If the gap is assumed too high by \(\delta E_g\), each ordinate changes by \(-\tfrac32\sqrt{E_n-E_g}\,\delta E_g\). This change grows with \(n\), so the slope falls. A 10 meV error gives a field error of \(-3.4\%\). At fixed slope, \(F\propto\sqrt\mu\); assuming a mass 5% too large gives \(+2.1\%\), including the ideal-fit error.

**Phase drift.** Suppose the signal phase contains an extra \(\chi(E)\), changing by \(\Delta\chi\) across \(N\) extrema. The change in \(4x^{3/2}/3\) is then \(\pi(N-1)-\Delta\chi\), and an endpoint estimate gives

\[
\frac{\delta F}{F}\simeq-\frac{\Delta\chi}{\pi(N-1)}. \tag{33}
\]

Reflection from a layer of finite thickness \(d\) supplies such a drift. Light returning from depth \(z\) acquires \(e^{2ikz}\), where \(k\) is its wavevector in the semiconductor. With weak absorption, integration gives

\[
-2ik\int_0^d e^{2ikz}dz=1-e^{2ikd}
=-2i\sin(kd)e^{ikd}. \tag{34}
\]

Thus \(\Delta\chi=\Delta(kd)\) while \(\sin(kd)\) keeps its sign. With refractive index 3.6, equation (33) predicts a shift of \(-1.3\%\). The fitted spectrum gives a total error of \(-1.7\%\), consistent with this shift plus the ideal-fit error. The light must also cross the metal, which therefore has to be semitransparent. Its dispersion adds a further drift that equation (34) omits; for 10–20 nm of gold this is roughly another \(-0.7\%\).

**Light holes.** Light holes, with a rough mass of 0.09 \(m_0\), give a reduced mass of 0.0384 \(m_0\), so their oscillation phase is smaller by the factor \(\sqrt{0.0384/0.0562}=0.83\). Adding them with one third of the heavy-hole optical weight and the same gap gives a field error of \(-2.6\%\). The sum has two frequencies, and a single straight line is then an approximation. The error follows their beat, so its size and sign depend on the fitted range: the value above is for \(n=2\) to 8, while fits over \(n=2\) to 4 or \(n=7\) to 12 come out slightly high.

**Nonparabolicity.** For a general pair energy \(T(k)\), with \(k\) now the relative wavevector along the field and \(\mathcal E=E-E_g\), use \(z=i\,d/dk\). The equation \([T+ieF\,d/dk]\phi=\mathcal E\phi\) gives

\[
\phi(k)=\exp\!\left[-\frac{i}{eF}\int_0^k(\mathcal E-T)\,dk'\right]. \tag{35}
\]

The amplitude at zero separation is the integral of \(\phi\) over \(k\). Its phase is stationary at \(\pm k_0\), where \(T(k_0)=\mathcal E\). Interference of these points replaces \(4x^{3/2}/3\) by

\[
\Phi(\mathcal E)=\frac{2}{eF}\int_0^{k_0}(\mathcal E-T)\,dk. \tag{36}
\]

For a parabola the integral is \(2\mathcal Ek_0/3\), with \(k_0=\sqrt{2\mu\mathcal E}/\hbar\), and the earlier phase returns. In three dimensions this uses the leading contribution at zero transverse momentum.

Take a conduction-band energy \(\varepsilon_c\) satisfying \(\varepsilon_c(1+\alpha\varepsilon_c)=\hbar^2k^2/2m_e\). To first order, with \(r=\mu/m_e\), the pair energy falls by \(\alpha r^2(\hbar^2k^2/2\mu)^2\). Inserting this in equation (36) increases \(\Phi\) by the fraction \(3\alpha r^2\mathcal E/10\). Since \(\Phi\) is fitted against \(\mathcal E^{3/2}\), the local slope increases by \(\alpha r^2\mathcal E/2\). For rough \(\alpha=0.6\) eV\(^{-1}\), \(r=0.84\) and a middle energy of 0.18 eV, this is 0.04, so the inferred field should be about 4% low. Solving equation (36) for all seven positions gives \(-3.5\%\), without broadening. A direct momentum integral tests the phase rule: its zero near the eighth extremum has phase index 8.003.

**Partial modulation.** If the field switches between \(F_1\) and \(F_2\), the signal contains a difference of waves with phases \(Q/F_1\) and \(Q/F_2\), where \(Q\) depends on energy but not on field. For equal amplitudes,

\[
e^{iQ/F_1}-e^{iQ/F_2}
=2i\sin\!\left[\frac Q2\left(\frac1{F_1}-\frac1{F_2}\right)\right]
e^{i\frac Q2(1/F_1+1/F_2)}. \tag{37}
\]

The rapid factor gives the harmonic mean field, provided the sine does not change sign in the fitted range. Without broadening the actual amplitudes are proportional to field, and the factor (29) adds a further dependence on field, so this is approximate. For 0.090 and 0.081 MV/cm, the fit gives 0.0855 MV/cm; the harmonic mean is 0.0853 MV/cm.

**Coulomb attraction.** The exciton binding energy is 4.6 meV in a hydrogenic estimate, while the field drop across its radius is 109 meV. A first-order phase estimate along the classical orbit, cut off at separation \(1/k_0\), gives 1.14 rad at the first fitted extremum and 1.13 rad at the last. A constant phase would enter only the intercept. The near equality of these two values, however, belongs to this cutoff, as does the slope bias of +0.06% in the output. Halving or doubling the cutoff makes the phase change by about \(-0.2\) or \(+0.2\) rad between the two extrema, which by equation (33) is a field error of about \(+1\%\) or \(-1\%\). The estimate therefore suggests a slope bias of the order of 1% but does not fix its sign. The pair equation with attraction and field separates in parabolic coordinates. Solved in that way for the absorptive part without broadening, it raises the inferred field by about 1%, opposite to the effects above.

### The real contact and the use of the result

The model values are rough but within the regime of a GaAs contact with an undoped layer. The classical separation at the last extremum is \((E-E_g)/eF=28.7\) nm, less than the 80 nm layer, but not negligible beside it. The electron covers the fraction \(\mu/m_e=0.84\) of this separation, moving towards the metal before it turns back. Pairs created closer to the metal than \(z_0=(\mu/m_e)(E-E_g)/eF\), which grows from 8 nm at the first fitted extremum to 24 nm at the last, cannot complete the orbit assumed in Part I. If they are simply left out, the integral in equation (34) starts at \(z_0\) and its phase contains \(k(d+z_0)\) instead of \(kd\). The extra drift is about 0.5 rad, which by equation (33) lowers the inferred field by nearly 3%. This is a crude estimate, since it ignores what happens to the electron at the metal, but it shows that an 80 nm layer is only moderately thick for this method. Residual doping of \(10^{15}\) cm\(^{-3}\) changes the field across the layer by 0.0011 MV/cm, about 1.2%. The field is 0.22 of a rough breakdown field of 0.4 MV/cm. A triangular-barrier estimate gives an interband tunnelling exponent of 252, so that process is negligible here. Among the larger departures calculated here are band nonparabolicity, light holes and incomplete modulation. The first two each lower the inferred field by 2–4% in this example; modulation to 0.9 of the initial field lowers it by 5% relative to the larger field. A uniformly doped contact has a field that varies across its depletion region, and the uniform-field inversion then needs a separate justification.

For an implementation, determine the gap at the measurement temperature and choose the reduced mass before fitting. Number consecutive maxima and minima, omit the edge feature, and fit \((E_n-E_g)^{3/2}\) against \(n\). Curvature in the residuals can indicate a wrong gap, nonparabolicity or phase drift; the fit alone does not identify which. Equation (25) converts the slope. For this example the separate systematic errors are several times the 0.4% recovery error, and several have the same sign. Nonparabolicity, light holes, the finite layer and incomplete modulation all lower the inferred field here, so their errors add and can together exceed ten percent. Unless these effects are modelled, the straight-line fit should therefore be reported as an estimate, and not with all its digits. For this structure and fitted range, with the gap and mass taken correctly, it is probably low. A gap assumed too low or a mass assumed too large shifts it the other way. The numerical output below lists the intermediate values.

## Numbers as computed

```
Rough GaAs contact parameters, temperature 300 K
Gap 1.420 eV; broadening 0.010 eV
Masses e, hh, lh: 0.067, 0.350, 0.090 m0
Reduced masses hh, lh: 0.05624, 0.03841 m0
Input field 0.09000 MV/cm; layer 80.0 nm
Electro-optic energy 0.038001 eV
Nonparabolicity 0.60 1/eV; refractive index 3.60
Relative permittivity 12.90
Contact-density errors at F, 2F: 1.02e-04, 9.02e-05 (scaled)
Field-induced changes at F, 2F: 0.0284, 0.0285 (scaled)
Largest causal-partner error 1.57e-06 (scaled)
Complex asymptotic relative error 4.82 %
n; exact x; asymptotic x (real response, dimensionless)
1; 1.17371; 1.11546
2; 2.33811; 2.32025
4; 4.08795; 4.08181
8; 6.78671; 6.78445
n; spectrum E (eV); asymptotic E (eV); (E-Eg)^1.5 (eV^1.5)
2; 1.50967; 1.50817; 0.026852
3; 1.54474; 1.54395; 0.044058
4; 1.57571; 1.57511; 0.061442
5; 1.60384; 1.60341; 0.078827
6; 1.63002; 1.62966; 0.096251
7; 1.65466; 1.65436; 0.113672
8; 1.67808; 1.67782; 0.131110
Indexed slope 0.0173860 eV^1.5; index offset 0.4626
Recovered contact field 0.08965 MV/cm
Recovered field 8.9646e+06 V/m
Recovery error -0.39 %
Undoped-layer potential drop 0.7172 V
Field error with optical phase 0.7 rad -0.37 %
Field error with light holes -2.56 %
Field error with back-edge reflection -1.73 %
Back-edge drift prediction -1.32 %
Modulation F to 0.9F: inferred 0.08551 MV/cm
Harmonic mean of these fields 0.08526 MV/cm
Field error, gap assumed 10 meV high -3.36 %
Field error, mass assumed 5 % high +2.07 %
Field error from nonparabolicity -3.46 %
Nonparabolic quantum zero: phase index 8.00327
Rough Coulomb phases, first and last: 1.141, 1.129 rad
Rough Coulomb slope bias +0.06 %
Exciton binding 4.60 meV; field drop over its radius 109.3 meV
Largest orbit extent 28.68 nm
Residual doping 1.0e+15 cm^-3: field variation 0.00112 MV/cm
n+ doping 1.0e+18 cm^-3: extra drop 0.0289 V
Rough breakdown field 0.40 MV/cm; input/breakdown 0.225
Interband tunnelling exponent, light hole 251.7
```
